\section*{Typical and average persistent current of a diffusive ring}

\textbf{Question.} I am modelling an array of 10 million identical-looking metal rings at $T=0$. Each has a circumference of 2000 nm, a width of 100 nm and a thickness of 50 nm, and each has its own arrangement of scatterers. All are threaded by the same flux $\Phi$. I have two formulas. One gives the size of the random, ring-specific current in terms of $E_c$, the other gives the mean current at fixed electron number in terms of the level spacing $\Delta$. How do I derive both, with the right factors? And how does the mean compare with the contribution of electron-electron interaction?

\bigskip
\textbf{Answer.}

\subsection*{Conventions and result}

Let $\Phi_0=h/e$, $\phi=\Phi/\Phi_0$ and $E_c=\hbar D/L^2$, with $D$ the diffusion coefficient and $L$ the circumference. $\Delta$ is the mean orbital level spacing, so that $1/\Delta$ is the density of states per spin, and $\nu=1/(\Delta V)$ is the same density per volume $V$. The spin factor $s$ is 1 for spinless electrons and 2 for spin-degenerate ones. The current is minus the flux derivative of the thermodynamic potential, and $\langle\cdots\rangle$ is the average over disorder. The results are
\begin{equation}
\langle I(\phi)I(\phi')\rangle=96\,s^2\Big(\frac{E_c}{\Phi_0}\Big)^2\sum_{p\ge1}\frac{\sin(2\pi p\phi)\,\sin(2\pi p\phi')}{p^3}
\tag{1}
\end{equation}
at fixed chemical potential, and
\begin{equation}
\langle I\rangle_N=-\frac{s\Delta}{2}\,\frac{d\langle\delta N^2\rangle}{d\Phi}
=\frac{2s\Delta}{\pi\Phi_0}\sum_{p\ge1}\sin(4\pi p\phi)
=\frac{s\Delta}{\pi\Phi_0}\cot(2\pi\phi)
\tag{2}
\end{equation}
at fixed electron number. Here $\delta N$ is the fluctuation, at fixed chemical potential, of the number of orbital levels below it. The sum in (2) is read as the limit $\eta\to0^+$ of the sum with a factor $e^{-\eta p}$.

For $s=2$, a contact repulsion $U\,n_\uparrow n_\downarrow$ with $\lambda=U\nu$ adds, to first order in $\lambda$,
\begin{equation}
\langle I\rangle_{\rm int}=16\,\lambda\,\frac{E_c}{\Phi_0}\sum_{p\ge1}\frac{\sin(4\pi p\phi)}{p^2}.
\tag{3}
\end{equation}
The first harmonics of (2) and (3) have the ratio $\Delta/(4\pi\lambda E_c)$, so the first harmonic of the canonical term is far below that of the interaction term when $\Delta\ll\lambda E_c$.

\subsection*{Derivation 1: diffusion modes}

\textbf{Counting function.} Take one spin direction and write $H=H_0(\phi)+V(\mathbf r)$ with $\langle V(\mathbf r)V(\mathbf r')\rangle=\Gamma\delta(\mathbf r-\mathbf r')$. Up to a constant, the number of levels below $\varepsilon$ is
\begin{equation}
N(\varepsilon,\phi)=-\frac1\pi\,{\rm Im}\,\mathcal T(\varepsilon,\phi),\qquad
\mathcal T={\rm Tr}\ln(\varepsilon-H+i0).
\end{equation}
The averages of $\mathcal T$ alone and of $\mathcal T\mathcal T'$ contain no long-range mode and are taken as flux-independent. This leaves
\begin{equation}
\langle\delta N\,\delta N'\rangle=\frac{1}{2\pi^2}\,{\rm Re}\,\langle\delta\mathcal T\,\delta\mathcal T'^{*}\rangle .
\end{equation}

Expanding the logarithm in $V$ gives closed rings of $n$ scatterings with weight $-1/n$. Two such rings can be paired in $n$ cyclic ways, in the same or in the opposite sense, so each sense contributes
\begin{equation}
\sum_n\frac1n\,{\rm Tr}\,\zeta^n=-{\rm Tr}\ln(1-\zeta),
\end{equation}
where $\zeta$ is the kernel $\Gamma GG^*$ built from the averaged Green functions. Let $\ell$ be the mean free path, $\tau$ the scattering time and $\omega=\varepsilon-\varepsilon'$. For isotropic scattering in three dimensions, the eigenvalue at wave number $q$ is an average over the direction cosine $\mu$:
\begin{equation}
\zeta_q=\frac12\int_{-1}^{1}\frac{d\mu}{1-i\omega\tau/\hbar+iq\ell\mu}
\simeq1-\frac{\tau}{\hbar}\,(\hbar Dq^2-i\omega),\qquad D=\frac{\ell^2}{3\tau}.
\end{equation}
The expansion holds for $q\ell\ll1$ and $\omega\tau\ll\hbar$.

In a thin ring $q$ runs along the circumference. The flux phases subtract for the same sense (diffuson) and add for the opposite sense (cooperon). With $x=\phi\mp\phi'$ the mode energies are
\begin{equation}
E_n(x)=4\pi^2E_c\,(n+x)^2,\qquad n=0,\pm1,\pm2,\dots
\end{equation}
Up to flux-independent terms,
\begin{equation}
\langle\delta N\,\delta N'\rangle=-\frac{1}{2\pi^2}\,{\rm Re}\sum_{x=\phi\mp\phi'}\sum_n\ln\big[E_n(x)-i\omega\big].
\tag{4}
\end{equation}

\textbf{Typical current.} Since $N=-\partial\Omega/\partial\varepsilon$, the correlator $C(\omega)=\langle\delta\Omega\,\delta\Omega'\rangle$ obeys $-C''(\omega)=\langle\delta N\,\delta N'\rangle$. Put $z=E_n-i\omega$, so that $\partial_\omega^2=-\partial_z^2$. The second derivative of $\tfrac12z^2\ln z-\tfrac34z^2$ with respect to $z$ is $\ln z$. Hence at $\omega=0$ each value of $x$ contributes
\begin{equation}
g(x)=-\frac{1}{4\pi^2}\sum_nE_n^2\ln E_n+\text{polynomial terms}.
\end{equation}
A further flux-dependent term $a+b\omega$ is excluded: for $|\omega|\gg E_c$ the fifth $x$-derivative of the summand varies slowly with $n$, its sum becomes an integral, and a shift of $n$ removes $x$.

Five derivatives also remove the polynomials, which are of degree four in $n+x$. Because $\partial_y^5(y^4\ln y^2)=2\cdot4!/y$,
\begin{equation}
g^{(5)}(x)=-4\pi^2E_c^2\,(2\cdot4!)\sum_n\frac{1}{n+x}.
\end{equation}
The symmetric sum is
\begin{equation}
\sum_n\frac1{n+x}=\pi\cot\pi x=2\pi\sum_{p\ge1}\sin(2\pi px).
\tag{5}
\end{equation}
Integrating five times, with periodicity in $x$ fixing all but an additive constant, gives
\begin{equation}
g(x)=\frac{12E_c^2}{\pi^2}\sum_{p\ge1}\frac{\cos(2\pi px)}{p^5}+\text{const}.
\end{equation}
Adding $x=\phi-\phi'$ and $x=\phi+\phi'$ turns the cosine into $2\cos(2\pi p\phi)\cos(2\pi p\phi')$. Applying $\partial_\Phi\partial_{\Phi'}$ then multiplies by $(2\pi p/\Phi_0)^2$ and replaces the cosines by sines. Equal currents of the $s$ spin directions supply $s^2$, and (1) follows.

\textbf{Fixed electron number.} Choose a flux-independent $\mu_0$ at which the mean electron number is $N_e$. In one ring the actual number at $\mu_0$ is $N_e+s\,\delta N$. Assume that it grows uniformly, at the rate $s/\Delta$, between $\mu_0$ and the ring's own chemical potential. The latter is then $\mu_0+\delta\mu$ with $\delta\mu=-\Delta\,\delta N$, and the energy at fixed number is
\begin{equation}
\mathcal E=\Omega(\mu_0+\delta\mu)+(\mu_0+\delta\mu)N_e
=\Omega(\mu_0)+\mu_0N_e+\frac{s\Delta}{2}\,\delta N^2 .
\end{equation}
The average of $\Omega(\mu_0)$ does not depend on flux, so the first equality in (2) follows. In (4) with $\phi=\phi'$ and $\omega=0$ the diffuson drops out of the flux derivative, and the cooperon has $x=2\phi$:
\begin{equation}
\frac{d\langle\delta N^2\rangle}{d\phi}=-\frac{1}{2\pi^2}\sum_n\frac{4}{n+2\phi}=-\frac2\pi\cot(2\pi\phi).
\end{equation}
Multiplication by $-s\Delta/(2\Phi_0)$ completes (2).

\textbf{Interaction.} Both spin densities follow from the same orbitals, so the flux-dependent first-order energy is $UV\langle\delta n^2\rangle$, with $\delta n$ the local density fluctuation of one spin direction. Chains of scatterings that start and end at one point are not closed into a trace and carry no factor $1/n$. With $\Gamma=\hbar/(2\pi\nu\tau)$ they sum to
\begin{equation}
\frac1V\sum_n\frac{1}{\Gamma(1-\zeta)}=\frac{2\pi\nu}{V}\sum_n\frac{1}{E_n-i\omega}.
\end{equation}
The correlator of the local density of states is ${\rm Re}/(2\pi^2)$ of this. Integrating over both energies up to $\mu_0$, and using $\partial_z^2(z\ln z)=1/z$, gives
\begin{equation}
UV\langle\delta n^2\rangle=\frac{\lambda}{\pi}\sum_nE_n(2\phi)\ln E_n(2\phi)+\text{polynomial terms}.
\end{equation}
Now $\partial_y^3(y^2\ln y^2)=4/y$. With (5) and three integrations the energy is $(4\lambda E_c/\pi)\sum_p p^{-3}\cos(4\pi p\phi)$, and $-\partial_\Phi$ of it is (3).

\subsection*{Derivation 2: periodic orbits and winding numbers}

\textbf{Orbit sums.} This route starts from Gutzwiller's trace formula for one spin direction,
\begin{equation}
\delta\rho(\varepsilon)=\frac{1}{\pi\hbar}\,{\rm Re}\sum_ja_j\,e^{iS_j/\hbar+2\pi iw_j\phi}.
\end{equation}
The orbit $j$ has action $S_j$, period $T_j=dS_j/d\varepsilon$, amplitude $a_j$ and winding number $w_j$. Each integration over energy divides the oscillating factor by $iT_j/\hbar$, with $a_j$ and $T_j$ treated as slowly varying:
\begin{equation}
\delta N=\frac1\pi\,{\rm Im}\sum_j\frac{a_j}{T_j}\,e^{iS_j/\hbar+2\pi iw_j\phi},\qquad
\delta\Omega=\frac\hbar\pi\,{\rm Re}\sum_j\frac{a_j}{T_j^2}\,e^{iS_j/\hbar+2\pi iw_j\phi}.
\end{equation}
The current per spin, $-\partial\Omega/\partial\Phi$, is therefore
\begin{equation}
I=\frac{2\hbar}{\Phi_0}\,{\rm Im}\sum_j\frac{w_ja_j}{T_j^2}\,e^{iS_j/\hbar+2\pi iw_j\phi}.
\end{equation}

In the diagonal approximation an orbit is paired with itself or with its time-reversed partner, which has the winding number $-w_j$. The Hannay--Ozorio de Almeida sum rule in its diffusive form, resolved by winding, reads
\begin{equation}
\sum_{j:\,w_j=w}|a_j|^2\,\delta(t-T_j)=t\,P_w(t),\qquad
P_w(t)=\frac{L}{\sqrt{4\pi Dt}}\,e^{-w^2L^2/4Dt},
\end{equation}
where $P_w$ is the probability density of return after $w$ turns, integrated over the ring. The substitution $u=1/t$ turns its moments into gamma functions. For $w\ge1$,
\begin{equation}
\int_0^\infty\!\frac{P_w}{t}\,dt=\frac1w,\qquad
\int_0^\infty\!\frac{P_w}{t^2}\,dt=\frac{2E_c}{\hbar w^3},\qquad
\int_0^\infty\!\frac{P_w}{t^3}\,dt=\frac{12E_c^2}{\hbar^2w^5}.
\tag{6}
\end{equation}

\textbf{Typical current.} The self-pairs carry $w^2\cos2\pi w(\phi-\phi')$ and the reversed pairs $-w^2\cos2\pi w(\phi+\phi')$. Their sum is $2w^2\sin(2\pi w\phi)\sin(2\pi w\phi')$. With the factor $\tfrac12$ from the product of two imaginary parts, and with $w$ and $-w$ taken together,
\begin{equation}
\langle II'\rangle=\frac{8\hbar^2}{\Phi_0^2}\sum_{w\ge1}w^2\sin(2\pi w\phi)\sin(2\pi w\phi')\int_0^\infty\!\frac{P_w}{t^3}\,dt .
\end{equation}
The third moment in (6) and the spin factor $s^2$ give (1).

\textbf{Fixed electron number.} Here the current itself is expanded. A ring with $s\,\delta N$ surplus electrons at $\mu_0$ must shift its chemical potential by $\delta\mu=-\Delta\,\delta N$. The Maxwell relation $\partial I/\partial\mu=\partial(sN)/\partial\Phi$ gives
\begin{equation}
\langle I\rangle_N=\Big\langle\delta\mu\,\frac{\partial I}{\partial\mu}\Big\rangle
=-s\Delta\Big\langle\delta N\,\frac{\partial\,\delta N}{\partial\Phi}\Big\rangle
=-\frac{s\Delta}{2}\,\frac{d\langle\delta N^2\rangle}{d\Phi}.
\end{equation}
The reversed pairs supply the flux dependence of the variance. By the first moment in (6) it is
\begin{equation}
\langle\delta N^2\rangle=\frac{1}{\pi^2}\sum_{w\ge1}\frac{\cos(4\pi w\phi)}{w}+\text{const},
\end{equation}
and its derivative yields (2).

\textbf{Interaction.} The local density involves all paths that close at a point, with or without matching momenta. Their squared amplitudes sum to $(2\pi\nu/\hbar)\,P_w/V$ per unit time. Two energy integrations of both factors give $\hbar^2/t^2$, hence
\begin{equation}
UV\langle\delta n^2\rangle=\frac{2\lambda\hbar}{\pi}\sum_{w\ge1}\cos(4\pi w\phi)\int_0^\infty\!\frac{P_w}{t^2}\,dt+\text{const}.
\end{equation}
The second moment in (6) makes this $(4\lambda E_c/\pi)\sum_w w^{-3}\cos(4\pi w\phi)$, which again gives (3).

\subsection*{Numbers for the array}

The rings are a model metal with $s=2$. Assumed parameters are $D=$ 100 cm$^2$/s, $\nu=$ 10 states per eV, nm$^3$ and spin, and $\lambda=$ 0.1. They give $E_c=$ 1.65 $\mu$eV and $\Delta=$ 10.0 neV. At $\phi=1/8$:

\begin{center}
\begin{tabular}{lll}
contribution & one ring & whole array\\
\hline
random, root mean square of (1) & 1.01 nA & 3.20 $\mu$A\\
canonical mean (2) & 0.247 pA & 2.47 $\mu$A\\
interaction mean (3) & 93.4 pA & 934 $\mu$A
\end{tabular}
\end{center}

The random currents of independent rings add in quadrature, the means add linearly. At $\phi=1/8$, the random current in a single ring of this model exceeds both means. At the same flux, in the array, the interaction mean exceeds the random sum by more than a factor of 100, while the canonical mean stays below the random sum.

\subsection*{What each route assumes}

\textbf{Both routes} take $T=0$, full phase coherence, $\ell\ll L$, a ring much thinner than $L$, no magnetic field inside the metal, and no spin-dependent scattering.  For (2) they assume a uniform growth of the electron number between $\mu_0$ and the actual chemical potential. They treat the spectrum as smooth on the scale $\Delta$, which for the cooperon requires $E_n(2\phi)\gg\Delta$ for every $n$. Near $\phi=0$ this means $\phi^2\gg\Delta/(16\pi^2E_c)$, so the divergence of $\cot(2\pi\phi)$ at $\phi=0$ lies outside the premises. Equation (3) further assumes a contact interaction and first order in $\lambda$.

\textbf{Derivation 1} assumes weak, uncorrelated disorder with $k_F\ell\gg1$, where $k_F$ is the Fermi wave number, and keeps one ring of paired scatterings without interaction between modes. At $\phi=\phi'$ the diffuson mode $n=0$ has zero energy, but its term in $g$ varies as $x^4\ln x^2$. The second derivative of that term vanishes at $x=0$, so (1) stays finite.

\textbf{Derivation 2} needs no uncorrelated potential. It assumes that the semiclassical trace formula holds, that pairs of different orbits other than time-reversed ones average to zero, and that long orbits return with the classical diffusion probability. The orbits that matter must be short compared with $h/\Delta$.